# Stress of the local pseudopotential energy in a plane-wave basis: test program

```python
"""Stress of the local pseudopotential energy in a plane-wave basis.

Result under test (atomic units), for strain r -> (1 + eps) r:
  sigma_ab = (1/V) dE_loc/d eps_ab
           = -delta_ab E_loc/V - (2/V^2) sum_G Re[N*(G) S(G)] v'(G^2) G_a G_b
V: cell volume; N(G) = V n(G): density coefficients, held fixed in dE_loc;
S(G): structure factor; v(G^2): form factor without 1/V; v' = dv/d(G^2).
At G = 0 the form factor is alpha = integral of (v(r) + Z/r).
The model has two equal ions and two independent electrons in one orbital.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf, erfc, spherical_jn

BOHR = sc.physical_constants["Bohr radius"][0] * 1e10      # angstrom
HARTREE = sc.physical_constants["Hartree energy in eV"][0]  # eV
TO_STRESS = HARTREE / BOHR**3                              # eV/angstrom^3
TO_GPA = sc.e * 1e30 / 1e9                                 # per eV/angstrom^3

Z = 1.0
R_LOC = 0.5 / BOHR
C_LOC = 10.0 / HARTREE
OCC = 2.0
CELL = np.diag([4.0, 4.4, 5.0]) / BOHR                     # rows: lattice vectors
FRAC = np.array([[0.0, 0.0, 0.0], [0.30, 0.20, 0.25]])
GAUSS_WEIGHT = (2 * np.pi)**1.5 * R_LOC**3 * C_LOC
ALPHA = 2 * np.pi * Z * R_LOC**2 + GAUSS_WEIGHT
PAIRS = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
NAMES = ["xx", "yy", "zz", "xy", "xz", "yz"]
STEP = 2e-4                                                # strain step


def volume(cell):
    return abs(np.linalg.det(cell))


def reciprocal(cell):
    return 2 * np.pi * np.linalg.inv(cell).T


def strained(a, b, h):
    deform = np.eye(3)
    deform[a, b] += h
    return CELL @ deform.T


def integer_box(low, high):
    axis = np.arange(low, high)
    return np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T


def form_factor(q2):
    zero = q2 < 1e-12
    s = np.where(zero, 1.0, q2)
    value = np.exp(-s * R_LOC**2 / 2) * (-4 * np.pi * Z / s + GAUSS_WEIGHT)
    return np.where(zero, ALPHA, value)


def form_slope(q2):
    """dv/d(q^2); set to 0 at q = 0, where it is multiplied by G_a G_b = 0."""
    zero = q2 < 1e-12
    s = np.where(zero, 1.0, q2)
    value = np.exp(-s * R_LOC**2 / 2) * (
        4 * np.pi * Z / s**2 + 2 * np.pi * Z * R_LOC**2 / s
        - GAUSS_WEIGHT * R_LOC**2 / 2)
    return np.where(zero, 0.0, value)


def structure(m):
    return sum(np.exp(-2j * np.pi * (m @ f)) for f in FRAC)


def plane_waves(cutoff):
    m = integer_box(-9, 10)
    g = m @ reciprocal(CELL)
    return m[0.5 * np.sum(g**2, axis=1) <= cutoff]


def ground_state(cell, waves):
    """Total energy, local energy and coefficients for a fixed wave set."""
    recip = reciprocal(cell)
    diff = waves[:, None, :] - waves[None, :, :]
    q2 = np.sum((diff @ recip)**2, axis=-1)
    v_matrix = structure(diff) * form_factor(q2) / volume(cell)
    kinetic = 0.5 * np.sum((waves @ recip)**2, axis=1)
    e, c = eigh(v_matrix + np.diag(kinetic), subset_by_index=[0, 0])
    c = c[:, 0]
    return OCC * e[0], OCC * np.vdot(c, v_matrix @ c).real, c


def density(c, waves, n):
    """V*n(r) on an n^3 grid, and its Fourier coefficients N(G)."""
    box = np.zeros((n, n, n), complex)
    box[tuple((waves % n).T)] = c
    rho = OCC * np.abs(np.fft.ifftn(box) * n**3)**2
    freq = np.rint(np.fft.fftfreq(n) * n).astype(int)
    m = np.array(np.meshgrid(freq, freq, freq, indexing="ij")).reshape(3, -1).T
    return rho, m, np.fft.fftn(rho).ravel() / n**3


def local_stress(m, coef, v_func, slope_func):
    """Energy, volume part and form-factor part of the local stress."""
    vol = volume(CELL)
    g = m @ reciprocal(CELL)
    q2 = np.sum(g**2, axis=1)
    weight = (coef.conj() * structure(m)).real
    energy = np.sum(weight * v_func(q2)) / vol
    shape = -2 / vol**2 * np.einsum("g,ga,gb->ab", weight * slope_func(q2), g, g)
    return energy, -energy / vol * np.eye(3), shape


# --- form factor, slope and alpha against radial quadrature
def short_part(r):
    return (Z * erfc(r / (np.sqrt(2) * R_LOC)) / r
            + C_LOC * np.exp(-r**2 / (2 * R_LOC**2)))


def radial(func):
    return quad(func, 1e-12, 14 * R_LOC, epsabs=1e-12, epsrel=1e-11, limit=400)[0]


alpha_quad = 4 * np.pi * radial(lambda r: r**2 * short_part(r))
assert abs(alpha_quad - ALPHA) < 1e-7 * abs(ALPHA)
for q in (0.6, 1.3, 2.7):
    v_quad = -4 * np.pi * Z / q**2 + 4 * np.pi * radial(
        lambda r: r**2 * short_part(r) * spherical_jn(0, q * r))
    slope_quad = 4 * np.pi * Z / q**4 - 2 * np.pi / q * radial(
        lambda r: r**3 * short_part(r) * spherical_jn(1, q * r))
    assert abs(v_quad - form_factor(np.array(q**2))) < 1e-7
    assert abs(slope_quad - form_slope(np.array(q**2))) < 1e-7

# --- reference state and local stress
CUTOFF = 150.0 / HARTREE
waves = plane_waves(CUTOFF)
e_total, e_local_matrix, c0 = ground_state(CELL, waves)
rho, m_grid, coef = density(c0, waves, 24)
e_local, part_volume, part_shape = local_stress(m_grid, coef, form_factor, form_slope)
sigma_local = part_volume + part_shape
assert abs(coef[0] - OCC) < 1e-10
assert abs(e_local - e_local_matrix) < 1e-9

# --- finite-range potential: real-space integral in strained cells
R_SCREEN = 0.8 / BOHR


def screened_factor(q2):
    zero = q2 < 1e-12
    s = np.where(zero, 1.0, q2)
    tail = 4 * np.pi * Z * np.exp(-s * R_SCREEN**2 / 2) / s
    return form_factor(q2) + np.where(zero, -2 * np.pi * Z * R_SCREEN**2, tail)


def screened_slope(q2):
    zero = q2 < 1e-12
    s = np.where(zero, 1.0, q2)
    tail = -4 * np.pi * Z * np.exp(-s * R_SCREEN**2 / 2) * (
        1 / s**2 + R_SCREEN**2 / (2 * s))
    return form_slope(q2) + np.where(zero, 0.0, tail)


def real_space_energy(cell):
    """Integral of V(r) n(r), V summed over images, density carried along."""
    n = rho.shape[0]
    points = integer_box(0, n) / n
    potential = np.zeros(len(points))
    for image in integer_box(-2, 2):
        for f in FRAC:
            d = (points - f + image) @ cell
            r = np.maximum(np.sqrt(np.sum(d**2, axis=1)), 1e-6)
            potential += (-Z / r * (erf(r / (np.sqrt(2) * R_LOC))
                                    - erf(r / (np.sqrt(2) * R_SCREEN)))
                          + C_LOC * np.exp(-r**2 / (2 * R_LOC**2)))
    return np.mean(potential * rho.ravel())


e_scr, vol_scr, shape_scr = local_stress(m_grid, coef, screened_factor, screened_slope)
e_scr_real = real_space_energy(CELL)
assert abs(e_scr - e_scr_real) < 1e-8
sigma_scr = vol_scr + shape_scr
error_real = 0.0
for a, b in PAIRS:
    slope = (real_space_energy(strained(a, b, STEP))
             - real_space_energy(strained(a, b, -STEP))) / (2 * STEP)
    error_real = max(error_real, abs(slope / volume(CELL) - sigma_scr[a, b]))
# central differences leave a relative error of order STEP^2 times a factor
assert error_real < 1e-5 * np.max(np.abs(sigma_scr))

# --- G = 0 rule: crystal of neutral spherical atoms, one per cell
WIDTH = 0.7 / BOHR                                         # electron cloud width


def neutral_pair_sum(cell):
    joint = WIDTH**2 + R_LOC**2
    overlap = Z * C_LOC * (R_LOC**2 / joint)**1.5
    own = (Z**2 / (2 * np.sqrt(np.pi) * WIDTH)
           - Z**2 * np.sqrt(2 / (np.pi * joint)) + overlap)
    m = integer_box(-3, 4)
    m = m[np.any(m != 0, axis=1)]
    d = np.linalg.norm(m @ cell, axis=1)
    pair = (Z**2 / d * (1 + erf(d / (2 * WIDTH)) - 2 * erf(d / np.sqrt(2 * joint)))
            + 2 * overlap * np.exp(-d**2 / (2 * joint)))
    return own + 0.5 * np.sum(pair)


def neutral_reciprocal(cell):
    vol, eta = volume(cell), 0.5
    m = integer_box(-12, 13)
    m = m[np.any(m != 0, axis=1)]
    q2 = np.sum((m @ reciprocal(cell))**2, axis=1)
    cloud = Z * np.exp(-q2 * WIDTH**2 / 2)
    hartree = 2 * np.pi / vol * np.sum(cloud**2 / q2)
    local = (np.sum(cloud * form_factor(q2)) + Z * ALPHA) / vol
    near = integer_box(-3, 4)
    near = near[np.any(near != 0, axis=1)]
    d = np.linalg.norm(near @ cell, axis=1)
    ions = Z**2 * (0.5 * np.sum(erfc(eta * d) / d)
                   + 2 * np.pi / vol * np.sum(np.exp(-q2 / (4 * eta**2)) / q2)
                   - eta / np.sqrt(np.pi) - np.pi / (2 * vol * eta**2))
    return hartree + local + ions


other_cell = CELL @ np.array([[1.06, 0.05, 0.0], [0.0, 0.97, 0.04], [0.0, 0.0, 1.03]])
neutral = [(neutral_pair_sum(x), neutral_reciprocal(x)) for x in (CELL, other_cell)]
for direct, recip_sum in neutral:
    assert abs(direct - recip_sum) < 1e-8

# --- total energy of re-diagonalized strained cells
g_waves = waves @ reciprocal(CELL)
sigma_kin = -OCC / volume(CELL) * np.einsum(
    "g,ga,gb->ab", np.abs(c0)**2, g_waves, g_waves)
sigma_total = sigma_kin + sigma_local
total_fd, relaxed_fd = np.zeros((3, 3)), np.zeros((3, 3))
for a, b in PAIRS:
    plus = ground_state(strained(a, b, STEP), waves)
    minus = ground_state(strained(a, b, -STEP), waves)
    total_fd[a, b] = (plus[0] - minus[0]) / (2 * STEP * volume(CELL))
    relaxed_fd[a, b] = (plus[1] - minus[1]) / (2 * STEP * volume(CELL))
error_total = max(abs(total_fd[p] - sigma_total[p]) for p in PAIRS)
gap_relaxed = max(abs(relaxed_fd[p] - sigma_local[p]) for p in PAIRS)
scale = np.max(np.abs(sigma_local))
assert error_total < 1e-5 * scale
assert gap_relaxed > 1e-3 * scale

# --- higher cutoff
waves_high = plane_waves(2 * CUTOFF)
_, e_local_high, c_high = ground_state(CELL, waves_high)
_, m_high, coef_high = density(c_high, waves_high, 32)
e_check, vol_high, shape_high = local_stress(m_high, coef_high, form_factor, form_slope)
assert abs(e_check - e_local_high) < 1e-9
sigma_high = vol_high + shape_high

# --- one +-G pair, for checking by hand
m_one = np.array([1, 1, 0])
g_one = m_one @ reciprocal(CELL)
q2_one = np.array(g_one @ g_one)
n_one = coef[np.all(m_grid == m_one, axis=1)][0]
s_one = structure(m_one)
w_one = (np.conj(n_one) * s_one).real
v_one, d_one = float(form_factor(q2_one)), float(form_slope(q2_one))
pair_volume = -2 * w_one * v_one / volume(CELL)**2
pair_shape = -4 * w_one * d_one * np.outer(g_one, g_one) / volume(CELL)**2


def show(label, tensor):
    values = " ".join(f"{k}={tensor[p] * TO_STRESS:.5f}" for k, p in zip(NAMES, PAIRS))
    print(f"{label} [eV/A^3]: {values}")


print("cell edges [A]:", np.round(np.diag(CELL) * BOHR, 3))
print("fractional ion positions:", FRAC.tolist())
print(f"Z = {Z:.0f}, r_loc = {R_LOC * BOHR:.2f} A, C = {C_LOC * HARTREE:.1f} eV")
print(f"electrons per cell N(0) = {coef[0].real:.6f}")
print(f"cell volume = {volume(CELL) * BOHR**3:.3f} A^3")
print(f"cutoff = {CUTOFF * HARTREE:.0f} eV, plane waves = {len(waves)}")
print(f"alpha per ion = {ALPHA * HARTREE * BOHR**3:.4f} eV A^3")
e_alpha = OCC * len(FRAC) * ALPHA / volume(CELL)
print(f"G=0 part of E_loc = {e_alpha * HARTREE:.5f} eV")
print(f"E_loc = {e_local * HARTREE:.5f} eV")
print(f"kinetic energy = {(e_total - e_local) * HARTREE:.5f} eV")
print(f"kinetic + local energy = {e_total * HARTREE:.5f} eV")
print("one pair +-G, integers:", m_one.tolist())
print("  G [1/A]:", np.round(g_one / BOHR, 5))
print(f"  G^2 = {q2_one / BOHR**2:.5f} 1/A^2")
print(f"  v(G^2) = {v_one * HARTREE * BOHR**3:.4f} eV A^3")
print(f"  dv/d(G^2) = {d_one * HARTREE * BOHR**5:.4f} eV A^5")
print(f"  N(G) = {n_one:.5f}, S(G) = {s_one:.5f}")
print(f"  Re[N*(G) S(G)] = {w_one:.5f}")
print(f"  pair, volume part (xx=yy=zz) = {pair_volume * TO_STRESS:.6f} eV/A^3")
print(f"  pair, form-factor part xx = {pair_shape[0, 0] * TO_STRESS:.6f} eV/A^3")
print(f"  pair, form-factor part xy = {pair_shape[0, 1] * TO_STRESS:.6f} eV/A^3")
show("volume part", part_volume)
show("form-factor part", part_shape)
show("local stress", sigma_local)
show("kinetic stress", sigma_kin)
show("kinetic + local stress", sigma_total)
show("total energy, finite difference", total_fd)
show("relaxed E_loc alone, finite difference", relaxed_fd)
show("local stress at doubled cutoff", sigma_high)
print(f"doubled cutoff: {len(waves_high)} waves, E_loc = {e_local_high * HARTREE:.5f} eV")
p_local = -np.trace(sigma_local) / 3 * TO_STRESS
p_total = -np.trace(sigma_total) / 3 * TO_STRESS
print(f"local pressure = {p_local:.5f} eV/A^3 = {p_local * TO_GPA:.2f} GPa")
print(f"kinetic + local pressure = {p_total:.5f} eV/A^3 = {p_total * TO_GPA:.2f} GPa")
print(f"strain step = {STEP:.1e}")
print(f"largest error, total stress = {error_total * TO_STRESS:.1e} eV/A^3")
print(f"screening width in real-space test = {R_SCREEN * BOHR:.2f} A")
print(f"finite-range E, real space = {e_scr_real * HARTREE:.6f} eV")
print(f"finite-range E, reciprocal = {e_scr * HARTREE:.6f} eV")
show("finite-range stress, formula", sigma_scr)
print(f"largest error, real-space test = {error_real * TO_STRESS:.1e} eV/A^3")
print(f"neutral atoms: cloud width = {WIDTH * BOHR:.2f} A")
for name, x, (direct, recip_sum) in zip(("first", "second"), (CELL, other_cell), neutral):
    print(f"neutral atoms, {name} cell, volume = {volume(x) * BOHR**3:.3f} A^3:")
    print(f"  pair sum = {direct * HARTREE:.6f} eV, "
          f"reciprocal = {recip_sum * HARTREE:.6f} eV")
print("finished without a failed check")
```

It prints:

```
cell edges [A]: [4.  4.4 5. ]
fractional ion positions: [[0.0, 0.0, 0.0], [0.3, 0.2, 0.25]]
Z = 1, r_loc = 0.50 A, C = 10.0 eV
electrons per cell N(0) = 2.000000
cell volume = 88.000 A^3
cutoff = 150 eV, plane waves = 363
alpha per ion = 42.3059 eV A^3
G=0 part of E_loc = 1.92300 eV
E_loc = -2.11524 eV
kinetic energy = 2.05938 eV
kinetic + local energy = -0.05586 eV
one pair +-G, integers: [1, 1, 0]
  G [1/A]: [1.5708 1.428  0.    ]
  G^2 = 4.50658 1/A^2
  v(G^2) = -11.6514 eV A^3
  dv/d(G^2) = 6.5289 eV A^5
  N(G) = -0.00000-0.08444j, S(G) = 0.00000-0.00000j
  Re[N*(G) S(G)] = 0.00000
  pair, volume part (xx=yy=zz) = 0.000000 eV/A^3
  pair, form-factor part xx = -0.000000 eV/A^3
  pair, form-factor part xy = -0.000000 eV/A^3
volume part [eV/A^3]: xx=0.02404 yy=0.02404 zz=0.02404 xy=0.00000 xz=0.00000 yz=0.00000
form-factor part [eV/A^3]: xx=-0.01988 yy=-0.05193 zz=-0.07464 xy=0.00274 xz=0.00469 yz=0.00641
local stress [eV/A^3]: xx=0.00416 yy=-0.02790 zz=-0.05060 xy=0.00274 xz=0.00469 yz=0.00641
kinetic stress [eV/A^3]: xx=-0.00571 yy=-0.01630 zz=-0.02479 xy=0.00049 xz=0.00088 yz=0.00133
kinetic + local stress [eV/A^3]: xx=-0.00156 yy=-0.04420 zz=-0.07539 xy=0.00323 xz=0.00557 yz=0.00774
total energy, finite difference [eV/A^3]: xx=-0.00156 yy=-0.04420 zz=-0.07539 xy=0.00323 xz=0.00557 yz=0.00774
relaxed E_loc alone, finite difference [eV/A^3]: xx=0.00946 yy=-0.07399 zz=-0.11649 xy=0.00887 xz=0.01471 yz=0.01878
local stress at doubled cutoff [eV/A^3]: xx=0.00416 yy=-0.02790 zz=-0.05060 xy=0.00274 xz=0.00469 yz=0.00641
doubled cutoff: 1037 waves, E_loc = -2.11530 eV
local pressure = 0.02478 eV/A^3 = 3.97 GPa
kinetic + local pressure = 0.04038 eV/A^3 = 6.47 GPa
strain step = 2.0e-04
largest error, total stress = 2.2e-09 eV/A^3
screening width in real-space test = 0.80 A
finite-range E, real space = -1.239330 eV
finite-range E, reciprocal = -1.239330 eV
finite-range stress, formula [eV/A^3]: xx=0.01125 yy=0.00889 zz=0.00899 xy=0.00061 xz=0.00096 yz=0.00111
largest error, real-space test = 3.6e-10 eV/A^3
neutral atoms: cloud width = 0.70 A
neutral atoms, first cell, volume = 88.000 A^3:
  pair sum = -5.589503 eV, reciprocal = -5.589503 eV
neutral atoms, second cell, volume = 93.196 A^3:
  pair sum = -5.589463 eV, reciprocal = -5.589463 eV
finished without a failed check
```
